# The Richardson mass of an ellipsoidal valley

## 1. Definitions and conventions

Hartree atomic units are used: $\hbar = m_e = e = 1$. Masses are in units of the free-electron mass, lengths in bohr, energies in hartree (Ha). The temperature $T$ is kept in kelvin, so $k_B$ is in Ha/K and $k_BT$ is an energy. A superscript $\mathsf T$ denotes a transpose.

**Geometry.** An n-type semiconductor meets a metal at a plane. The unit normal $\mathbf n$ points from the semiconductor into the metal, and $z = \mathbf n\cdot\mathbf r$. Two unit vectors $\mathbf e_1,\mathbf e_2$ in the plane complete an orthonormal frame $(\mathbf e_1,\mathbf e_2,\mathbf n)$. The space charge near the contact bends the bands, so the conduction-band edge is a function $E_c(z)$ of $z$ alone. Its maximum $E_{\rm top}$ is the top of the Schottky barrier.

**Valley.** A valley is a minimum of the conduction band at wave vector $\mathbf k_0$. With $\mathbf q = \mathbf k-\mathbf k_0$, the energy of an electron is taken to be

$$E = E_c(z) + \tfrac12\,\mathbf q^{\mathsf T} W\,\mathbf q, \qquad W = M^{-1}. \tag{1}$$

$W$ is the inverse-mass tensor, the matrix of second derivatives of the band energy. It is real, symmetric, positive definite and independent of $z$. $M$ is the mass tensor, with eigenvalues $m_1,m_2,m_3$ (the principal masses). Surfaces of constant energy are ellipsoids in $\mathbf q$.

**Motion.** Electrons obey the semiclassical equations. Because $W$ is symmetric, the gradient of $\tfrac12\mathbf q^{\mathsf T}W\mathbf q$ is $W\mathbf q$, so

$$\dot{\mathbf r} = \mathbf v = W\mathbf q, \qquad \dot{\mathbf q} = -\nabla E_c = -E_c'(z)\,\mathbf n. \tag{2}$$

The normal velocity is $v_n = \mathbf n^{\mathsf T}W\mathbf q$. Unless $\mathbf n$ is a principal axis, $v_n$ is not proportional to $q_n = \mathbf n\cdot\mathbf q$.

**Occupation.** A volume $d^3r\,d^3q$ holds $2\,d^3r\,d^3q/(2\pi)^3$ states, the 2 counting spin. Electrons moving towards the barrier have the equilibrium occupation $f(E) = 1/(e^{(E-\mu)/k_BT}+1)$, with $\mu$ the Fermi level of the semiconductor. The metal has Fermi level $\mu_M$. The barrier height $\phi_B = E_{\rm top}-\mu_M$ is taken to be independent of bias. A forward bias $V$ raises the semiconductor level, $\mu = \mu_M+V$, so the barrier seen from the semiconductor is

$$\phi = E_{\rm top}-\mu = \phi_B - V.$$

**Emission assumptions.** The region between a starting plane $z_0$, where $f$ holds, and the top of the barrier is crossed without collisions. Every electron that reaches the top with $v_n>0$ is absorbed by the metal. Tunnelling, quantum reflection and image-force lowering are left out.

**Flux.** $J$ is the number of electrons per unit area and time that cross into the metal. Since $e=1$ it equals the magnitude of the electric current density, which points along $-\mathbf n$. In a time $dt$ the electrons of velocity $\mathbf v$ that pass through unit area of the plane $z_0$ are those in a slab of thickness $v_n\,dt$, so

$$J = \frac{2}{(2\pi)^3}\int d^3q\;v_n\,f(E)\,\chi(\mathbf q), \tag{3}$$

where $\chi=1$ if the electron has $v_n>0$ and goes on to pass the top, and $\chi = 0$ otherwise. If $z_0$ is placed at the top itself, $\chi$ is the step function $\theta(v_n)$.

The Richardson constant $A^*$ is defined by $J = A^*T^2e^{-\phi/k_BT}$ in the non-degenerate limit, and the Richardson mass $m_R$ by $A^* = m_RA_0$, where $A_0$ is the value for free electrons.

## 2. Separating normal and parallel motion

Write $\mathbf q = q_1\mathbf e_1+q_2\mathbf e_2+q_n\mathbf n$ and collect $(q_1,q_2)$ into the two-component column $\mathbf q_\parallel$. In this frame the tensors have blocks

$$W = \begin{pmatrix} W_\parallel & \mathbf w\\ \mathbf w^{\mathsf T} & W_{nn}\end{pmatrix},\qquad M = \begin{pmatrix} M_\parallel & \mathbf u\\ \mathbf u^{\mathsf T} & M_{nn}\end{pmatrix}, \tag{4}$$

with $(W_\parallel)_{ab} = \mathbf e_a^{\mathsf T}W\mathbf e_b$, $w_a = \mathbf e_a^{\mathsf T}W\mathbf n$, $W_{nn} = \mathbf n^{\mathsf T}W\mathbf n$, and likewise for $M$. The change of frame is an orthogonal matrix $R$, and $(R^{\mathsf T}WR)(R^{\mathsf T}MR) = R^{\mathsf T}WMR = 1$, so the two block matrices are still inverse to each other. $W_{nn}>0$ because $W$ is positive definite. The $2\times2$ block $M_\parallel$ is what is meant by the mass tensor projected on the interface plane. It is positive definite, being the restriction of a positive quadratic form to a plane.

Multiplying out the blocks gives the kinetic energy and the normal velocity:

$$\tfrac12\mathbf q^{\mathsf T}W\mathbf q = \tfrac12\mathbf q_\parallel^{\mathsf T}W_\parallel\mathbf q_\parallel + q_n\,\mathbf w\cdot\mathbf q_\parallel+\tfrac12W_{nn}q_n^2, \qquad v_n = W_{nn}q_n+\mathbf w\cdot\mathbf q_\parallel. \tag{5}$$

The cross term appears once above and once below the diagonal, which cancels the factor $\tfrac12$. Squaring $v_n$ and dividing by $2W_{nn}$,

$$\frac{v_n^2}{2W_{nn}} = \tfrac12W_{nn}q_n^2+q_n\,\mathbf w\cdot\mathbf q_\parallel+\frac{(\mathbf w\cdot\mathbf q_\parallel)^2}{2W_{nn}}.$$

The first two terms on the right are the $q_n$-dependent terms of the kinetic energy. Subtracting, and writing $(\mathbf w\cdot\mathbf q_\parallel)^2 = \mathbf q_\parallel^{\mathsf T}\mathbf w\mathbf w^{\mathsf T}\mathbf q_\parallel$,

$$E = E_c(z)+\frac{v_n^2}{2W_{nn}}+\tfrac12\,\mathbf q_\parallel^{\mathsf T}S\,\mathbf q_\parallel,\qquad S = W_\parallel-\frac{\mathbf w\mathbf w^{\mathsf T}}{W_{nn}}. \tag{6}$$

$S$ is the Schur complement of $W_{nn}$ in $W$. At fixed $\mathbf q_\parallel$ the kinetic energy is smallest where $v_n=0$, that is at $q_n = -\mathbf w\cdot\mathbf q_\parallel/W_{nn}$, and the minimum is $\tfrac12\mathbf q_\parallel^{\mathsf T}S\mathbf q_\parallel$. The minimum lies at $q_n=0$ for all $\mathbf q_\parallel$ only when $\mathbf w=0$.

## 3. Which electrons cross the barrier

By (2) the force is along $\mathbf n$, so $\mathbf q_\parallel$ is constant along a trajectory. The total energy is constant too: $\dot E = E_c'\,\dot z+\mathbf v\cdot\dot{\mathbf q} = E_c'v_n-E_c'v_n=0$. The last term of (6) is therefore a constant of the motion, and (6) can be solved for the normal velocity at any position:

$$v_n^2(z) = 2W_{nn}\left[E-E_c(z)-\tfrac12\mathbf q_\parallel^{\mathsf T}S\mathbf q_\parallel\right].$$

This is one-dimensional motion with mass $1/W_{nn}$ in the potential $E_c(z)$. An electron that starts with $v_n>0$ turns back where the bracket vanishes. It passes the top if and only if the bracket stays positive, and the bracket is smallest where $E_c$ is largest. The condition is

$$E>E_{\min}(\mathbf q_\parallel)\equiv E_{\rm top}+\tfrac12\mathbf q_\parallel^{\mathsf T}S\mathbf q_\parallel. \tag{7}$$

Now change variable in (3) from $q_n$ to $E$, at fixed $\mathbf q_\parallel$ and $z_0$. Differentiating (5), $\partial E/\partial q_n = W_{nn}q_n+\mathbf w\cdot\mathbf q_\parallel = v_n$. On the half-line where $v_n>0$ the energy rises monotonically with $q_n$ and without bound, so the change of variable is one-to-one and $v_n\,dq_n = dE$. The factor $\chi$ restricts $E$ to the range (7). The frame is orthonormal, so $d^3q = d^2q_\parallel\,dq_n$, and

$$J = \frac{2}{(2\pi)^3}\int d^2q_\parallel\int_{E_{\min}(\mathbf q_\parallel)}^\infty f(E)\,dE. \tag{8}$$

Two things have dropped out. The starting plane $z_0$ and the shape of $E_c(z)$ no longer appear, so the flux may be evaluated at the top of the barrier with $\chi=\theta(v_n)$. The normal velocity has also gone: a fast state carries more flux, but fast states are sparser in energy in exact proportion. Each parallel wave vector acts as a one-dimensional channel that opens at $E_{\min}$, and the whole dependence on the band structure is in $S$.

## 4. The parallel energy is set by the projected mass tensor

Write out two blocks of $WM=1$ using (4). The upper-left and lower-left blocks are

$$W_\parallel M_\parallel+\mathbf w\mathbf u^{\mathsf T} = 1_2,\qquad \mathbf w^{\mathsf T}M_\parallel+W_{nn}\mathbf u^{\mathsf T}=0.$$

The second gives $\mathbf u^{\mathsf T} = -\mathbf w^{\mathsf T}M_\parallel/W_{nn}$. Putting this into the first,

$$\left(W_\parallel-\frac{\mathbf w\mathbf w^{\mathsf T}}{W_{nn}}\right)M_\parallel = 1_2,\qquad\text{so}\qquad S = M_\parallel^{-1}. \tag{9}$$

The threshold energy of a channel is $E_{\rm top}+\tfrac12\mathbf q_\parallel^{\mathsf T}M_\parallel^{-1}\mathbf q_\parallel$. The order of operations matters: one projects $M$ and then inverts. Projecting $W$ gives $W_\parallel$, which differs from $M_\parallel^{-1}$ by $\mathbf w\mathbf w^{\mathsf T}/W_{nn}$.

## 5. The shadow of the ellipsoid and the flux

Set $E = E_{\rm top}+\varepsilon$ with $\varepsilon\ge0$. The integrand of (8) is non-negative, so the order of integration may be exchanged. At fixed $\varepsilon$ the allowed $\mathbf q_\parallel$ are those with $E_{\min}<E$, and

$$J = \frac{2}{(2\pi)^3}\int_0^\infty d\varepsilon\;\Sigma(\varepsilon)\,f(E_{\rm top}+\varepsilon), \tag{10}$$

where $\Sigma(\varepsilon)$ is the area of the region $\tfrac12\mathbf q_\parallel^{\mathsf T}M_\parallel^{-1}\mathbf q_\parallel\le\varepsilon$. This region has a direct geometric meaning. A point $\mathbf q_\parallel$ belongs to it when the line through it along $\mathbf n$ reaches kinetic energies as low as $\varepsilon$, that is, when the line meets the ellipsoid $\tfrac12\mathbf q^{\mathsf T}W\mathbf q=\varepsilon$. The region is the shadow that the ellipsoid casts on the interface plane when lit along $\mathbf n$.

To find the area, rotate $\mathbf e_1,\mathbf e_2$ within the plane so that $M_\parallel$ is diagonal, with eigenvalues $\lambda_1,\lambda_2$. The boundary is $q_1^2/(2\lambda_1\varepsilon)+q_2^2/(2\lambda_2\varepsilon)=1$, an ellipse of semi-axes $\sqrt{2\lambda_1\varepsilon}$ and $\sqrt{2\lambda_2\varepsilon}$. Its area is $\pi$ times their product:

$$\Sigma(\varepsilon) = 2\pi\varepsilon\sqrt{\lambda_1\lambda_2} = 2\pi\varepsilon\sqrt{\det M_\parallel}. \tag{11}$$

The prefactor becomes $2\cdot2\pi/(8\pi^3) = 1/(2\pi^2)$, and

$$J = \frac{m_R}{2\pi^2}\int_0^\infty\varepsilon\,f(E_{\rm top}+\varepsilon)\,d\varepsilon,\qquad m_R\equiv\sqrt{\det M_\parallel}. \tag{12}$$

No approximation to $f$ has been made, so the same mass governs degenerate emission.

**The energy integral.** For $\phi>0$ the variable $x = (\varepsilon+\phi)/k_BT$ is positive over the whole range, and the geometric series gives $1/(e^x+1) = e^{-x}/(1+e^{-x}) = \sum_{j\ge1}(-1)^{j+1}e^{-jx}$. With $\int_0^\infty\varepsilon\,e^{-j\varepsilon/k_BT}d\varepsilon = (k_BT/j)^2$, from one integration by parts,

$$\int_0^\infty\varepsilon f\,d\varepsilon = (k_BT)^2\sum_{j\ge1}\frac{(-1)^{j+1}}{j^2}e^{-j\phi/k_BT} = -(k_BT)^2\,\mathrm{Li}_2\!\left(-e^{-\phi/k_BT}\right), \tag{13}$$

where $\mathrm{Li}_2(y) = \sum_{j\ge1}y^j/j^2$ is the dilogarithm. For $\phi<0$ the series diverges, but the integral is an analytic function of $\phi$ along the real axis and equals the continuation of $\mathrm{Li}_2$ to arguments below $-1$. For $\phi\gg k_BT$ the first term dominates, and the second term relative to the first is $-\tfrac14e^{-\phi/k_BT}$. Keeping the first term,

$$J = A^*T^2e^{-\phi/k_BT},\qquad A^* = m_RA_0,\qquad A_0 = \frac{k_B^2}{2\pi^2}. \tag{14}$$

In SI units the electric current carries a factor $e$, the mass a factor $m_e$, and the state density $d^3p/(2\pi\hbar)^3$ a factor $\hbar^{-3}$, so $A_0 = em_ek_B^2/(2\pi^2\hbar^3)$. With $\hbar^3 = h^3/(8\pi^3)$ this is $4\pi em_ek_B^2/h^3$, the free-electron Richardson constant.

## 6. Crowell's form

The determinant of $M_\parallel$ can be written without choosing axes in the plane. The block matrix $W$ factorises as

$$W = \begin{pmatrix}1_2&\mathbf w/W_{nn}\\0&1\end{pmatrix}\begin{pmatrix}S&0\\0&W_{nn}\end{pmatrix}\begin{pmatrix}1_2&0\\ \mathbf w^{\mathsf T}/W_{nn}&1\end{pmatrix}.$$

To verify it, multiply the last two factors to get rows $(S,\,0)$ and $(\mathbf w^{\mathsf T},\,W_{nn})$. The first factor leaves the lower row alone and adds $\mathbf w/W_{nn}$ times it to the upper row, giving $(S+\mathbf w\mathbf w^{\mathsf T}/W_{nn},\ \mathbf w) = (W_\parallel,\ \mathbf w)$. The outer factors are triangular with unit diagonal, so their determinants are 1 and $\det W = W_{nn}\det S$. Using $\det W = 1/\det M$ and $\det S = 1/\det M_\parallel$,

$$\det M_\parallel = \det M\;\,\mathbf n^{\mathsf T}M^{-1}\mathbf n. \tag{15}$$

Both factors on the right are independent of the frame. Evaluate them in the principal axes of the valley, where $\mathbf n$ has components $(n_1,n_2,n_3)$, the direction cosines of the normal. Then $\det M = m_1m_2m_3$ and $\mathbf n^{\mathsf T}M^{-1}\mathbf n = n_1^2/m_1+n_2^2/m_2+n_3^2/m_3$. Multiplying term by term,

$$m_R = \sqrt{n_1^2\,m_2m_3+n_2^2\,m_3m_1+n_3^2\,m_1m_2}. \tag{16}$$

This is Crowell's Richardson mass.

**Limits.** For an isotropic valley every product is $m^2$ and $n_1^2+n_2^2+n_3^2=1$, so $m_R=m$. For $\mathbf n$ along axis 3, $m_R = \sqrt{m_1m_2}$, and the mass $m_3$ for motion towards the interface does not appear. In general $m_R^2$ is an average of the three products with weights $n_i^2$, so it lies between the smallest and the largest of them.

**Density times velocity.** Equation (15) has a second reading that explains the absence of $m_3$. In the Boltzmann limit the density at the top is $2(2\pi)^{-3}e^{-\phi/k_BT}\int d^3q\,e^{-\mathbf q^{\mathsf T}W\mathbf q/2k_BT}$. In principal axes the integral is a product of three Gaussians, each $\sqrt{2\pi m_ik_BT}$, so

$$n_{\rm top} = 2\left(\frac{k_BT}{2\pi}\right)^{3/2}\sqrt{\det M}\;e^{-\phi/k_BT}.$$

By (6), with $v_n$ replacing $q_n$ as a variable (the Jacobian is the constant $W_{nn}$), the Boltzmann weight factorises, and $v_n$ has a Gaussian distribution of variance $\sigma^2 = W_{nn}k_BT$. The mean of $v_n\theta(v_n)$ is $(2\pi\sigma^2)^{-1/2}\int_0^\infty v\,e^{-v^2/2\sigma^2}dv = \sigma/\sqrt{2\pi}$. The product is

$$n_{\rm top}\sqrt{\frac{W_{nn}k_BT}{2\pi}} = \frac{2(k_BT)^2}{(2\pi)^2}\sqrt{W_{nn}\det M}\;e^{-\phi/k_BT},$$

and $2/(2\pi)^2 = 1/(2\pi^2)$, which reproduces (14) and (15). For $\mathbf n$ along principal axis 3, a heavy normal mass raises the density by $\sqrt{m_3}$ and lowers the mean speed by the same factor. It follows that neither the density-of-states mass $(\det M)^{1/3}$ nor the normal mass $1/W_{nn}$ equals $m_R$ in general for an anisotropic valley, so neither may be put into $A^*$ in its place; all three coincide when the valley is isotropic.

**Shadow and section.** The shadow must not be confused with the section. It is an error to take the parallel energy as $\tfrac12\mathbf q_\parallel^{\mathsf T}W_\parallel\mathbf q_\parallel$, the energy at $q_n=0$, or equivalently to count states with $q_n>0$ as the outgoing ones. The region $\tfrac12\mathbf q_\parallel^{\mathsf T}W_\parallel\mathbf q_\parallel\le\varepsilon$ is the section of the ellipsoid by the plane through its centre, and its area corresponds to the mass $m_{\rm sec} = 1/\sqrt{\det W_\parallel}$. Identity (15) holds for any positive matrix, so exchanging $M$ and $W$ gives $\det W_\parallel = M_{nn}\det W$, that is $m_{\rm sec}^2 = \det M/M_{nn}$. Hence

$$\frac{m_R^2}{m_{\rm sec}^2} = M_{nn}W_{nn}\ \ge\ 1.$$

The inequality is Cauchy–Schwarz: with $\mathbf a = M^{1/2}\mathbf n$ and $\mathbf b = M^{-1/2}\mathbf n$, one has $\mathbf a\cdot\mathbf b=1$, $|\mathbf a|^2 = M_{nn}$ and $|\mathbf b|^2 = W_{nn}$. Equality needs $\mathbf a\propto\mathbf b$, which on multiplying by $M^{1/2}$ reads $M\mathbf n\propto\mathbf n$. The section mass is therefore too small unless the normal is an eigenvector of $M$.

For a single ellipsoidal valley, the Richardson mass is $m_R=\sqrt{\det M_\parallel}$, set by the shadow of the energy ellipsoid on the interface plane and equal to Crowell's form (16). What remains is the net current under bias, the sum over the six valleys of silicon, the limits of the result, and a worked example for lead on silicon with a numerical check.
